# Linear-Parabolic Oxide Growth in a Sealed Vessel with Finite Oxygen: test program

```python
# Result under test: linear-parabolic oxide growth in a sealed vessel obeys
#   a (A + 2L) ln(a / (L - x)) - 2 a (x - xi) = B0 t,
# and L - x tends to a exp(-2a/(A+2L)) exp(-t/tau), tau = a (A + 2L) / B0.
# x: oxide thickness, xi: its starting value, a: growth that uses up all O2,
# L = xi + a: limiting thickness, A: linear-parabolic length,
# B0: parabolic constant at the starting pressure p0, y = x - xi: growth.
# Lengths in nm and times in h unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import lambertw

# ---------- inputs (rough values for dry oxidation of (111) silicon) --------
T = 1273.0                 # K
p_ref, p0 = 760.0, 380.0   # Torr, at furnace temperature
A, B_ref = 170.0, 12000.0  # nm, nm^2/h at p_ref
density, molar_mass = 2.2, 60.08   # g/cm^3, g/mol of SiO2
gas_depth_cm = 0.10        # gas volume per oxidizing area
xi = 25.0                  # nm

N1 = density * const.N_A / molar_mass                  # O2 per cm^3 of oxide
n_gas = p0 * const.torr / (const.k * T) * 1e-6         # O2 per cm^3 of gas
a = n_gas * gas_depth_cm / N1 * 1e7
L = xi + a
B0 = B_ref * p0 / p_ref
Ai = A + 2 * xi
tau = a * (A + 2 * L) / B0
q = 2 / (A + 2 * L)


def law_time(y, cap=a):
    """Time to grow y according to the implicit logarithmic law."""
    return (-cap * (Ai + 2 * cap) * np.log1p(-y / cap) - 2 * cap * y) / B0


def tail(t):
    """Leading exponential form of L - x."""
    return a * np.exp(-q * a - t / tau)


def law_thickness(t):
    return L + lambertw(-q * tail(t)).real / q


def open_thickness(t):
    """Thickness at constant pressure p0."""
    return xi + (-Ai + np.sqrt(Ai**2 + 4 * B0 * t)) / 2


# ---------- test: steady fluxes solved as a linear system -------------------
D_t, k_t, h_t, Cstar_t, N_t = 3.0, 0.7, 5.0, 0.02, 1.3
for film in (0.1, 2.0, 30.0):
    # unknowns: surface concentration, interface concentration, flux
    matrix = np.array([[h_t, 0, 1], [D_t / film, -D_t / film, -1], [0, k_t, -1]])
    flux = np.linalg.solve(matrix, [h_t * Cstar_t, 0, 0])[2]
    A_t = 2 * D_t * (1 / k_t + 1 / h_t)
    B_t = 2 * D_t * Cstar_t / N_t
    assert abs(flux / N_t / (B_t / (A_t + 2 * film)) - 1) < 1e-11

# ---------- test: pressure from mole bookkeeping in a concrete vessel -------
area_m2 = 0.05
volume_m3 = area_m2 * gas_depth_cm * 1e-2
moles_start = p0 * const.torr * volume_m3 / (const.R * T)
for growth in (10.0, 60.0, 120.0):
    oxide_grams = density * 1e6 * area_m2 * growth * 1e-9
    moles_left = moles_start - oxide_grams / molar_mass   # one O2 per SiO2
    p_left = moles_left * const.R * T / volume_m3 / const.torr
    assert abs(p_left - p0 * (1 - growth / a)) < 1e-6 * p0

# ---------- test: numerical integration of the rate equation ----------------
times = tau * np.array([0.001, 0.2, 0.5, 1.0, 2.0, 4.0, 8.0])
run = solve_ivp(lambda t, x: B0 * (L - x) / (a * (A + 2 * x)),
                (0, times[-1]), [xi], method="DOP853", t_eval=times,
                rtol=1e-12, atol=1e-11)
assert run.success
x_num = run.y[0]
left = L - x_num
assert np.max(np.abs(law_time(x_num - xi) / times - 1)) < 1e-6
assert np.max(np.abs(law_thickness(times) - x_num)) < 1e-6
assert abs((left[-1] / tail(times[-1]) - 1) / (q * tail(times[-1])) - 1) < 1e-2
early_rate = np.log(a / left[0]) / times[0]
early_formula = B0 / (a * (A + 2 * xi))
assert abs(early_rate / early_formula - 1) < 2e-3   # finite first interval
assert early_rate > 1 / tau

# ---------- test: large vessel, first correction to the open law ------------
y_test = 80.0
big = 1e5
t_big = quad(lambda y: (Ai + 2 * y) / (B0 * (1 - y / big)), 0, y_test,
             epsabs=1e-13, epsrel=1e-13)[0]
excess = (B0 * t_big - Ai * y_test - y_test**2) * big
assert abs(excess / (Ai * y_test**2 / 2 + 2 * y_test**3 / 3) - 1) < 3e-3


# ---------- test: moving-boundary diffusion with a finite gas reservoir -----
def full_transport(eps, t_eval, cells=20):
    """Largest gaps at t_eval when O2 diffuses in time; eps = C*/N1 at p0, with N1 = 1."""
    D = B0 / (2 * eps)
    k = D / (0.8 * A / 2)      # interface reaction, 80 % of A
    h = D / (0.2 * A / 2)      # gas transfer, 20 % of A
    width = 1 / cells
    faces = np.arange(1, cells) * width
    centres = (np.arange(cells) + 0.5) * width

    def rhs(t, s):
        x, gas, amount = s[0], s[1], s[2:]
        c = amount / (x * width)
        g = 2 * D / (x * width)
        c_int = 2 * g * c[-1] / (g + k + np.sqrt((g + k)**2 + 4 * k * g * c[-1]))
        speed = k * c_int
        inflow = (eps * gas / a - c[0]) / (1 / h + 1 / g)
        inner = (-D * np.diff(c) / (x * width)
                 - faces * speed * (c[1:] + c[:-1]) / 2)
        flows = np.concatenate(([inflow], inner, [speed]))
        return np.concatenate(([speed, -inflow], flows[:-1] - flows[1:]))

    flux0 = B0 / (A + 2 * xi)
    c0 = eps - flux0 * (1 / h + centres * xi / D)
    start = np.concatenate(([xi, a], c0 * xi * width))
    sol = solve_ivp(rhs, (0, t_eval[-1]), start, method="BDF",
                    t_eval=t_eval, rtol=1e-8, atol=1e-10)
    assert sol.success
    assert np.max(np.abs(sol.y.sum(axis=0) - start.sum())) < 1e-5
    pressure_gap = np.max(np.abs(sol.y[1] / a - (1 - (sol.y[0] - xi) / a)))
    return np.max(np.abs(sol.y[0] - law_thickness(t_eval))), pressure_gap


t_pde = tau * np.array([0.25, 0.5, 1.0, 2.0, 4.0])
eps_coarse, eps_fine = 0.004, 0.002
dev_coarse, gap_coarse = full_transport(eps_coarse, t_pde)
dev_fine, gap_fine = full_transport(eps_fine, t_pde)
assert dev_fine < 2 * eps_fine * L
assert 1.9 < dev_coarse / dev_fine < 2.1
assert 1.9 < gap_coarse / gap_fine < 2.1

# ---------- neglected effects, sized for the example ------------------------
n_lin = 0.75          # rough pressure exponent of the linear rate constant
thin_length = 7.0     # nm, rough decay length of the thin-oxide enhancement


def numeric_time(s1, s2, n=1.0, thin=0.0):
    """Time while ln(p0/p) runs from s1 to s2; thin: extra rate at x = 0."""
    def integrand(s):
        x = xi - a * np.expm1(-s)
        pr = p0 / p_ref * np.exp(-s)
        slowness = A / (B_ref * pr**n) + 2 * x / (B_ref * pr)
        return a * np.exp(-s) * slowness / (1 + thin * np.exp(-x / thin_length))
    return quad(integrand, s1, s2, epsabs=1e-12, epsrel=1e-11)[0]


fractions = (0.5, 0.9, 0.99)
for f in fractions:
    assert abs(numeric_time(0, -np.log1p(-f)) / law_time(f * a) - 1) < 1e-8
tau_sub = 2 * a * L / B0
assert abs(numeric_time(60, 61, n=n_lin) / tau_sub - 1) < 1e-5

E_par, E_lin, dT = 1.2, 2.0, 10.0      # eV, eV, K; rough activation energies
inv = const.e / const.k * (1 / T - 1 / (T + dT))
more_p = (T + dT) / T                  # same sealed gas, higher pressure
tau_hot = (a * A / (B0 * np.exp(E_lin * inv) * more_p)
           + 2 * a * L / (B0 * np.exp(E_par * inv) * more_p))
C_ref = 5e16                           # cm^-3 at p_ref, rough O2 solubility
eps_real = C_ref * p0 / p_ref / N1
D_real = B0 / (2 * eps_real)           # nm^2/h
p_low = 1e-3                           # Torr, rough threshold for SiO loss
t_low = law_time(a * (1 - p_low / p0))

# ---------- printed numbers -------------------------------------------------
print(f"temperature {T:.0f} K; p0 {p0:.0f} Torr; reference {p_ref:.0f} Torr")
print(f"A {A:.0f} nm; B at reference {B_ref:.0f} nm^2/h; B0 {B0:.0f} nm^2/h")
print(f"oxide density {density} g/cm^3; molar mass {molar_mass} g/mol")
print(f"gas volume per area {gas_depth_cm:.2f} cm; xi {xi:.0f} nm")
print(f"N1 {N1:.3e} cm^-3; O2 in gas {n_gas:.3e} cm^-3")
print(f"available growth a {a:.2f} nm; limiting thickness L {L:.2f} nm")
print(f"A+2xi {Ai:.1f} nm; A+2L {A + 2 * L:.2f} nm; q*a {q * a:.4f}")
print(f"time constant tau {tau:.3f} h = {tau * 3600:.0f} s")
print(f"tail prefactor a*exp(-q*a) {tail(0):.2f} nm")
print(f"relative decay rate: start {early_formula:.4f}, end {1 / tau:.4f} 1/h")
print(f"growth rate at start {B0 / Ai:.2f} nm/h")
print("t (h): sealed x, open x, exponential-tail x (nm); pressure (Torr)")
for t in (2.0, 5.0, 10.0, 20.0, 40.0, 60.0):
    x = law_thickness(t)
    print(f"{t:4.0f}: {x:.2f}, {open_thickness(t):.2f}, {L - tail(t):.2f};"
          f" {p0 * (L - x) / a:.2f}")
print("part of a: x (nm); time sealed, open (h)")
for f in fractions:
    y = f * a
    print(f"{100 * f:.0f} %: {xi + y:.2f}; {law_time(y):.3f},"
          f" {(y * y + Ai * y) / B0:.3f}")
print(f"transport test: C*/N1 {eps_coarse}, {eps_fine}")
print(f"  largest thickness gap at the sampled times {dev_coarse:.4f}, {dev_fine:.4f} nm")
print(f"  largest gap in p/p0 at the sampled times {gap_coarse:.2e}, {gap_fine:.2e}")
print(f"linear rate as p^{n_lin}, fixed at reference pressure:")
for f in fractions:
    print(f"  time to {100 * f:.0f} %: {numeric_time(0, -np.log1p(-f), n_lin):.3f} h")
print(f"  far-tail time constant {tau_sub:.3f} h")
t_thin = numeric_time(0, np.log(10), thin=1.0)
print(f"thin-oxide rate doubled at x=0, decay length {thin_length:.0f} nm:")
print(f"  extra rate at xi {100 * np.exp(-xi / thin_length):.2f} %;"
      f" time to 90 % {t_thin:.3f} h")
print(f"activation energies: parabolic {E_par} eV, linear {E_lin} eV")
print(f"tau with furnace {dT:.0f} K hotter {tau_hot:.3f} h")
print(f"O2 solubility at reference {C_ref:.1e} cm^-3; C*/N1 {eps_real:.2e}")
print(f"dissolved O2 as oxide, at most {eps_real * L:.1e} nm")
print(f"O2 diffusivity implied by B0 {D_real * 1e-14 / 3600:.2e} cm^2/s")
print(f"diffusion time L^2/D {L**2 / D_real * 3600:.3f} s")
print(f"pressure reaches {p_low:.0e} Torr at {t_low:.1f} h")
print("done: every assertion held")
```

Running it gives:

```
temperature 1273 K; p0 380 Torr; reference 760 Torr
A 170 nm; B at reference 12000 nm^2/h; B0 6000 nm^2/h
oxide density 2.2 g/cm^3; molar mass 60.08 g/mol
gas volume per area 0.10 cm; xi 25 nm
N1 2.205e+22 cm^-3; O2 in gas 2.883e+18 cm^-3
available growth a 130.72 nm; limiting thickness L 155.72 nm
A+2xi 220.0 nm; A+2L 481.43 nm; q*a 0.5430
time constant tau 10.489 h = 37759 s
tail prefactor a*exp(-q*a) 75.94 nm
relative decay rate: start 0.2086, end 0.0953 1/h
growth rate at start 27.27 nm/h
t (h): sealed x, open x, exponential-tail x (nm); pressure (Torr)
   2: 63.76, 70.24, 92.96; 267.33
   5: 95.06, 120.18, 108.57; 176.34
  10: 122.05, 183.51, 126.45; 97.86
  20: 143.87, 278.46, 144.44; 34.45
  40: 154.03, 417.10, 154.04; 4.91
  60: 155.47, 525.00, 155.47; 0.72
part of a: x (nm); time sealed, open (h)
50 %: 90.36; 4.422, 3.108
90 %: 142.65; 19.025, 6.620
99 %: 154.41; 42.663, 7.536
transport test: C*/N1 0.004, 0.002
  largest thickness gap at the sampled times 0.0602, 0.0301 nm
  largest gap in p/p0 at the sampled times 5.29e-04, 2.65e-04
linear rate as p^0.75, fixed at reference pressure:
  time to 50 %: 3.837 h
  time to 90 %: 15.949 h
  time to 99 %: 34.125 h
  far-tail time constant 6.785 h
thin-oxide rate doubled at x=0, decay length 7 nm:
  extra rate at xi 2.81 %; time to 90 % 19.017 h
activation energies: parabolic 1.2 eV, linear 2.0 eV
tau with furnace 10 K hotter 9.370 h
O2 solubility at reference 5.0e+16 cm^-3; C*/N1 1.13e-06
dissolved O2 as oxide, at most 1.8e-04 nm
O2 diffusivity implied by B0 7.35e-09 cm^2/s
diffusion time L^2/D 0.033 s
pressure reaches 1e-03 Torr at 129.1 h
done: every assertion held
```
